# Local Parabolic Rate Constants from Mass Gain and the Transient-Oxidation Bias: test program

```python
# Result under test: if only b = m - m0 of the oxygen uptake m resists diffusion,
# then m = m0 + sqrt(k t + C), and the two local estimators of k are
#   k_loc = (dm/dsqrt(t))^2 = k / (1 + C/(k t))
#   k_sq  = d(m^2)/dt       = k (1 + m0/b)
# k: parabolic constant (m^2 = k t for an ideal scale), mg^2 cm^-4 h^-1
# m, b, m0: mass per area, mg cm^-2; t: time, h; C: constant set by the transient
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import hour

k = 0.01
m_extra = 0.3
tau = 1.0
t_end = 100.0
sigma = 0.002
rng = np.random.default_rng(12345)


def march(rate, t_start, t_stop, start):
    """Integrate a growth law numerically and return a callable solution."""
    out = solve_ivp(rate, (t_start, t_stop), np.atleast_1d(start),
                    method="DOP853", rtol=1e-11, atol=1e-13,
                    max_step=0.5, dense_output=True)
    assert out.success
    return out.sol


def local_estimates(mass, t, h=1e-3):
    """Both estimators from their definitions, by central differences."""
    ta, tb = t * (1 - h), t * (1 + h)
    ma, mb = mass(ta), mass(tb)
    k_root = ((mb - ma) / (np.sqrt(tb) - np.sqrt(ta))) ** 2
    k_square = (mb**2 - ma**2) / (tb - ta)
    return k_root, k_square


def window_fit(t, m):
    """Regress m on sqrt(t); return noise-corrected k and its standard error."""
    x = np.sqrt(t)
    dx = x - x.mean()
    sxx = np.sum(dx**2)
    slope = np.sum(dx * m) / sxx
    resid = m - m.mean() - slope * dx
    v = np.sum(resid**2) / (len(t) - 2) / sxx
    return slope**2 - v, 2 * abs(slope) * np.sqrt(v)


# --- Three mechanisms, integrated from their own rate laws ---
t_i, seed, k_fast, k_lin = 2.0, 0.01, 0.05, 0.05
m_i = 0.3
delayed = march(lambda t, y: k / (2 * (y - (m_i - seed))), t_i, 101, m_i)
early = march(lambda t, y: k_fast / (2 * y), 0, t_i, seed)
retained = march(lambda t, y: k / (2 * y), t_i, 101, early(t_i))
gas = march(lambda t, y: 1 / (2 * y / k + 1 / k_lin), 0, 101, 0.0)
cases = [
    ("delayed barrier", delayed, m_i - seed, seed**2 - k * t_i),
    ("retained barrier", retained, 0.0, seed**2 + (k_fast - k) * t_i),
    ("gas/surface limit", gas, -k / (2 * k_lin), (k / (2 * k_lin)) ** 2),
]
print(f"true k = {k:.4f} mg^2 cm^-4 h^-1 = {k*1e-6/hour:.3e} g^2 cm^-4 s^-1")
print(f"mechanisms: t_i = {t_i:.1f} h, m_i (delayed) = {m_i:.2f} mg cm^-2")
print(f"seed barrier = {seed:.2f} mg cm^-2")
print(f"k_f = {k_fast:.3f} mg^2 cm^-4 h^-1, k_l = {k_lin:.3f} mg cm^-2 h^-1")
for name, sol, offset, C in cases:
    mass = lambda t, s=sol: s(t)[0]
    print(f"{name}: m0 = {offset:.3f} mg cm^-2, C = {C:.4f} mg^2 cm^-4")
    for t in (25.0, 100.0):
        b = np.sqrt(k * t + C)
        assert abs(mass(t) - (offset + b)) < 1e-7
        kr, ks = local_estimates(mass, t)
        assert abs(kr / (k / (1 + C / (k * t))) - 1) < 1e-5
        assert abs(ks / (k * (1 + offset / b)) - 1) < 1e-5
        print(f"  t = {t:.0f} h: k_loc/k = {kr/k:.4f}, k_sq/k = {ks/k:.4f}")
    tt = np.linspace(10, 100, 91)
    k_quad = 1 / np.polyfit(sol(tt)[0], tt, 2)[0]
    assert abs(k_quad / k - 1) < 1e-5
    print(f"  quadratic t(m) fit: k/k_true = {k_quad/k:.5f}")

# --- Global squared-gain fits for an instantaneous transient ---
n = 200000
tg = (np.arange(n) + 0.5) * t_end / n
sq = (m_extra + np.sqrt(k * tg)) ** 2
eps = m_extra / np.sqrt(k * t_end)
free = np.polyfit(tg, sq, 1)[0] / k
origin = np.sum(tg * sq) / np.sum(tg**2) / k
assert abs(free - (1 + 8 * eps / 5)) < 1e-5
assert abs(origin - (1 + 12 * eps / 5 + 1.5 * eps**2)) < 1e-5
print(f"epsilon = {eps:.3f} (dimensionless)")
print(f"instant transient, m^2 fit, free intercept: k/k_true = {free:.4f}")
print(f"instant transient, m^2 fit, through origin: k/k_true = {origin:.4f}")

# --- A regression slope averages secant slopes with non-negative weights ---
x = np.sort(rng.uniform(1, 10, 30))
y = rng.normal(size=30)
dx = x - x.mean()
tail = np.cumsum(dx[::-1])[::-1][1:]
weights = tail * np.diff(x) / np.sum(dx**2)
assert np.all(weights >= 0) and abs(weights.sum() - 1) < 1e-12
assert abs(np.sum(weights * np.diff(y) / np.diff(x)) - np.polyfit(x, y, 1)[0]) < 1e-10

# --- Noise bias and spread of a squared slope, by repeated sampling ---
x = np.linspace(8, 10, 20)
dx = x - x.mean()
noise_mc, slope_true = 0.1, 0.1
v = noise_mc**2 / np.sum(dx**2)
samples = slope_true * x + rng.normal(0, noise_mc, (40000, len(x)))
k_mc = (samples @ dx / np.sum(dx**2)) ** 2
# Tolerances exceed the sampling errors of the mean and spread; the one for
# the spread is too wide to test the small 2*v**2 term.
assert abs((k_mc.mean() - slope_true**2) / v - 1) < 0.15
assert abs(k_mc.std() / np.sqrt(4 * slope_true**2 * v + 2 * v**2) - 1) < 0.06

# --- Worked example: barrier growth beside a decaying transient ---
# The tiny initial barrier avoids the infinite rate at zero thickness.
growth = march(lambda t, y: [k / (2 * y[0]), (m_extra - y[1]) / tau],
               0, 101, [1e-4, 0.0])
total = lambda t: growth(t).sum(axis=0)
t = np.arange(1, 1001) * 0.1
clean = total(t)
formula = np.sqrt(k * t) + m_extra * (1 - np.exp(-t / tau))
assert np.max(np.abs(clean - formula)) < 1e-6
t_probe = 4.0
k_probe = local_estimates(total, t_probe)[0]
root_slope = np.sqrt(k) + 2 * np.sqrt(t_probe) * m_extra * np.exp(-t_probe / tau) / tau
assert abs(k_probe / root_slope**2 - 1) < 1e-4
m = clean + rng.normal(0, sigma, len(t))
print(f"example: m0 = {m_extra:.2f} mg cm^-2, tau = {tau:.1f} h")
print(f"duration = {t_end:.0f} h, interval = {t[1]-t[0]:.1f} h, readings = {len(t)}")
print(f"weighing noise = {sigma:.4f} mg cm^-2")
for tp in (1.0, 4.0, 16.0, 36.0, 64.0, 100.0):
    print(f"noise-free gain at {tp:.0f} h = {total(tp):.4f} mg cm^-2")
print(f"noise-free k_loc/k at {t_probe:.0f} h = {k_probe/k:.4f}")
edges = [0.1, 4, 16, 36, 64, 100]
print("window fits: k_loc/k, standard error/k, m^2-slope/k")
for lo, hi in zip(edges[:-1], edges[1:]):
    pick = (t >= lo - 1e-9) & (t <= hi + 1e-9)
    kw, err = window_fit(t[pick], m[pick])
    ks = np.polyfit(t[pick], m[pick] ** 2, 1)[0]
    print(f"  {lo:g}-{hi:g} h: {kw/k:.4f}, {err/k:.4f}, {ks/k:.4f}")
    if lo >= 16:
        assert abs(kw - k) < 4.5 * err
        assert 1 + m_extra / np.sqrt(k * hi) - 0.02 < ks / k
        assert ks / k < 1 + m_extra / np.sqrt(k * lo) + 0.02
    if hi <= 4:
        assert kw > 2 * k

late = t >= 16 - 1e-9
k_final, k_error = window_fit(t[late], m[late])
assert abs(k_final - k) < 4.5 * k_error
k_check = 1 / np.polyfit(m[late], t[late], 2)[0]
assert abs(k_check / k - 1) < 0.04
print(f"pooled 16-100 h: k = {k_final:.6f} +/- {k_error:.6f} mg^2 cm^-4 h^-1")
print(f"pooled k = {k_final*1e-6/hour:.4e} g^2 cm^-4 s^-1")
print(f"noisy quadratic t(m), 16-100 h: k/k_true = {k_check/k:.4f}")

line = np.polyfit(t, m**2, 1)
r2 = 1 - np.var(m**2 - np.polyval(line, t)) / np.var(m**2)
k_origin = np.sum(t * m**2) / np.sum(t**2)
assert line[0] > 1.3 * k and k_origin > 1.5 * k and r2 > 0.98
print(f"all data, m^2 fit, free intercept: k = {line[0]:.6f} mg^2 cm^-4 h^-1")
print(f"  k/k_true = {line[0]/k:.4f}, R^2 = {r2:.5f}")
print(f"all data, m^2 fit, through origin: k/k_true = {k_origin/k:.4f}")

# --- Time at which the squared-gain slope is only one percent high ---
target = 0.01
t_needed = m_extra**2 / (k * target**2)
ideal = lambda s: m_extra + np.sqrt(k * s)
assert abs(local_estimates(ideal, t_needed)[1] / k - 1 - target) < 1e-6
print(f"time for {100*target:.0f} percent bias of k_sq = {t_needed:.0f} h")
print("tests ok")
```

Printed output:

```
true k = 0.0100 mg^2 cm^-4 h^-1 = 2.778e-12 g^2 cm^-4 s^-1
mechanisms: t_i = 2.0 h, m_i (delayed) = 0.30 mg cm^-2
seed barrier = 0.01 mg cm^-2
k_f = 0.050 mg^2 cm^-4 h^-1, k_l = 0.050 mg cm^-2 h^-1
delayed barrier: m0 = 0.290 mg cm^-2, C = -0.0199 mg^2 cm^-4
  t = 25 h: k_loc/k = 1.0865, k_sq/k = 1.6046
  t = 100 h: k_loc/k = 1.0203, k_sq/k = 1.2929
  quadratic t(m) fit: k/k_true = 1.00000
retained barrier: m0 = 0.000 mg cm^-2, C = 0.0801 mg^2 cm^-4
  t = 25 h: k_loc/k = 0.7573, k_sq/k = 1.0000
  t = 100 h: k_loc/k = 0.9258, k_sq/k = 1.0000
  quadratic t(m) fit: k/k_true = 1.00000
gas/surface limit: m0 = -0.100 mg cm^-2, C = 0.0100 mg^2 cm^-4
  t = 25 h: k_loc/k = 0.9615, k_sq/k = 0.8039
  t = 100 h: k_loc/k = 0.9901, k_sq/k = 0.9005
  quadratic t(m) fit: k/k_true = 1.00000
epsilon = 0.300 (dimensionless)
instant transient, m^2 fit, free intercept: k/k_true = 1.4800
instant transient, m^2 fit, through origin: k/k_true = 1.8550
example: m0 = 0.30 mg cm^-2, tau = 1.0 h
duration = 100 h, interval = 0.1 h, readings = 1000
weighing noise = 0.0020 mg cm^-2
noise-free gain at 1 h = 0.2896 mg cm^-2
noise-free gain at 4 h = 0.4945 mg cm^-2
noise-free gain at 16 h = 0.7000 mg cm^-2
noise-free gain at 36 h = 0.9000 mg cm^-2
noise-free gain at 64 h = 1.1000 mg cm^-2
noise-free gain at 100 h = 1.3000 mg cm^-2
noise-free k_loc/k at 4 h = 1.4879
window fits: k_loc/k, standard error/k, m^2-slope/k
  0.1-4 h: 6.4085, 0.3551, 6.2722
  4-16 h: 1.0259, 0.0061, 2.0004
  16-36 h: 0.9953, 0.0047, 1.5907
  36-64 h: 0.9944, 0.0040, 1.4229
  64-100 h: 0.9994, 0.0037, 1.3321
pooled 16-100 h: k = 0.009997 +/- 0.000008 mg^2 cm^-4 h^-1
pooled k = 2.7771e-12 g^2 cm^-4 s^-1
noisy quadratic t(m), 16-100 h: k/k_true = 1.0030
all data, m^2 fit, free intercept: k = 0.014898 mg^2 cm^-4 h^-1
  k/k_true = 1.4898, R^2 = 0.99303
all data, m^2 fit, through origin: k/k_true = 1.8544
time for 1 percent bias of k_sq = 90000 h
tests ok
```
